# Why a misfit dislocation cannot simply stop inside an epilayer: a numerical check

```python
"""
RESULT UNDER TEST
A dislocation in a crystalline epilayer keeps its Burgers vector b along its
whole length, so a misfit segment cannot simply stop: the line closes on itself,
runs on through film or substrate to a surface or boundary, or joins other
dislocations at a node with b conserved.
Consequences tested: misfit spacing p = b_eff/(R f) and threading density
rho = 4/(p L) for two orthogonal arrays whose segments each have two arms of
their own to the film surface.

SYMBOLS
a: cubic lattice parameter (a = 1 in the atomic tests)
X, Y, Z: axes along [1-10], [110], [001]; the free surface is at Z = 0
b: Burgers vector, from start atom to final atom of a right-handed circuit
f: misfit, R: relaxed fraction, b_eff: in-plane part of b normal to the line
p: misfit line spacing, L: mean misfit segment length, h: film thickness
The atomic displacement b*Omega/(4 pi), Omega the solid angle of the loop,
has the right topology; it is not an equilibrium elastic solution.
"""
import numpy as np
from scipy.spatial import cKDTree

rng = np.random.default_rng(7)
D = 1 / np.sqrt(2)                       # lattice repeat along X and Y
AXES = np.array([[D, -D, 0], [D, D, 0], [0, 0, 1.0]])
STEP_X, STEP_Y, STEP_Z = np.diag([D, D, 1.0])
Z_INTERFACE = -14.5
FILM_STRETCH = 0.015                     # coherent film strain along Z


def to_frame(half_indices):
    """Vector a/2[uvw] expressed along X, Y, Z."""
    return AXES @ (np.array(half_indices) / 2)


def fcc_block(x_half, y_half, z_low, z_high):
    """Perfect fcc sublattice in the X, Y, Z frame."""
    i = np.arange(-int(x_half / D), int(x_half / D) + 1)
    j = np.arange(-int(y_half / D), int(y_half / D) + 1)
    k = np.arange(z_low, z_high + 1)
    grid = np.stack(np.meshgrid(i, j, k, indexing="ij"), -1).reshape(-1, 3)
    corner = grid * np.array([D, D, 1.0])
    sites = np.vstack([corner, corner + np.array([D / 2, D / 2, 0.5])])
    return sites[sites[:, 2] <= z_high + 1e-9]


def solid_angle(points, v1, v2, v3):
    """Signed solid angle of a triangle seen from each point."""
    r1, r2, r3 = v1 - points, v2 - points, v3 - points
    n1, n2, n3 = (np.linalg.norm(r, axis=1) for r in (r1, r2, r3))
    triple = np.sum(r1 * np.cross(r2, r3), axis=1)
    bottom = (n1 * n2 * n3 + np.sum(r1 * r2, axis=1) * n3
              + np.sum(r2 * r3, axis=1) * n1 + np.sum(r3 * r1, axis=1) * n2)
    return 2 * np.arctan2(triple, bottom)


def half_loop_shift(points, burgers, x_left, x_right, side):
    """Half-loop on an inclined {111} plane, closed in the vacuum."""
    z_top = 10.0
    y_top = side * (z_top - Z_INTERFACE) / np.sqrt(2)
    q = np.array([[x_left, y_top, z_top], [x_left, 0, Z_INTERFACE],
                  [x_right, 0, Z_INTERFACE], [x_right, y_top, z_top]])
    omega = (solid_angle(points, q[0], q[1], q[2])
             + solid_angle(points, q[0], q[2], q[3]))
    return omega[:, None] * burgers / (4 * np.pi)


def finished_crystal(sites, shift):
    """Add coherent film strain and random atomic displacements."""
    atoms = sites + shift
    height = np.maximum(atoms[:, 2] - Z_INTERFACE, 0)
    atoms[:, 2] += FILM_STRETCH * height
    return cKDTree(atoms + rng.normal(0, 0.02, atoms.shape))


closure_errors = []


def circuit(tree, centre, first, second, n_first, n_second):
    """Walk from atom to atom; return closure as integers of a/2[uvw]."""
    corner = np.array(centre) - n_first * first / 2 - n_second * second / 2
    start = tree.data[tree.query(corner)[1]]
    here = start
    legs = [(first, n_first), (second, n_second),
            (-first, n_first), (-second, n_second)]
    for step, count in legs:
        for _ in range(count):
            distance, index = tree.query(here + step)
            assert distance < 0.3, "circuit passes through bad crystal"
            here = tree.data[index]
    closure = here - start
    indices = np.rint(2 * closure @ AXES).astype(int)
    error = np.linalg.norm(closure - to_frame(indices))
    assert error < 0.2
    closure_errors.append(error)
    return indices


def around_misfit(tree, x):
    return circuit(tree, (x, 0, Z_INTERFACE), STEP_Y, STEP_Z, 12, 8)


def label(v):
    return "a/2[" + " ".join(str(int(c)) for c in v) + "]"


# --- One half-loop: misfit segment with two threading arms ---
sites = fcc_block(24, 14, -23, 0)
b1, b2 = np.array([1, 0, -1]), np.array([0, 1, 1])
loop = finished_crystal(
    sites, half_loop_shift(sites, to_frame(b1), -14, 14, -1))
y_arm = -(-7 - Z_INTERFACE) / np.sqrt(2)
misfit_values = [around_misfit(loop, x) for x in (-7, 0, 7)]
beyond_end = around_misfit(loop, 20)
right_up = circuit(loop, (14, y_arm, -7), STEP_X, STEP_Y, 12, 12)
left_up = circuit(loop, (-14, y_arm, -7), STEP_X, STEP_Y, 12, 12)
left_down = circuit(loop, (-14, y_arm, -7), STEP_Y, STEP_X, 12, 12)
both_arms = circuit(loop, (0, y_arm, -7), STEP_X, STEP_Y, 56, 14)
for value in misfit_values + [right_up, left_down]:
    assert np.array_equal(value, b1)
assert np.array_equal(left_up, -b1)
assert not beyond_end.any() and not both_arms.any()

# --- Two half-loops that share part of their misfit line: a node ---
node = finished_crystal(
    sites, half_loop_shift(sites, to_frame(b1), -22, 6, -1)
    + half_loop_shift(sites, to_frame(b2), -6, 22, 1))
line_one = around_misfit(node, -14)
joined = around_misfit(node, 0)
line_two = around_misfit(node, 14)
node_arm = circuit(node, (6, y_arm, -7), STEP_X, STEP_Y, 12, 12)
assert np.array_equal(line_one, b1) and np.array_equal(line_two, b2)
assert np.array_equal(joined, node_arm + line_two)
assert np.array_equal(joined, [1, 1, 0])

# --- Fractional slip does not restore the crystal ---
small = fcc_block(4, 4, -4, 4)
layer = np.rint(np.sqrt(2) * small[:, 1] + small[:, 2])
lower, upper = cKDTree(small[layer <= 0]), small[layer >= 1]
gap = {s: lower.query(upper + s * to_frame(b1))[0].min()
       for s in (0.0, 0.5, 1.0)}
assert abs(gap[0.0] - np.sqrt(0.5)) < 1e-9
assert abs(gap[1.0] - gap[0.0]) < 1e-9
assert abs(gap[0.5] - np.sqrt(3 / 8)) < 1e-9

# --- Worked example: rough typical lattice data, chosen film ---
# Only sizes are taken from the tested b. Along +X that b adds a film plane;
# with the opposite b the segment would relieve this compressed film.
a_si, a_ge, x_ge = 0.543, 0.566, 0.20    # nm, nm, Ge fraction
h, relaxed, length_um = 200.0, 0.50, 20.0
a_film = a_si + x_ge * (a_ge - a_si)
f = a_film / a_si - 1
b_vector = to_frame(misfit_values[1]) * a_si
b_size, b_eff = np.linalg.norm(b_vector), abs(b_vector[1])
angle = np.degrees(np.arccos(abs(b_vector[0]) / b_size))
assert abs(angle - 60) < 1e-9 and abs(b_eff - b_size / 2) < 1e-12
p_full, p = b_eff / f, b_eff / (relaxed * f)
for fraction, predicted in ((1.0, p_full), (relaxed, p)):
    width = 1e6                         # nm of interface
    d_sub = a_si / np.sqrt(8)           # spacing of (220) planes
    d_film = d_sub * (1 + fraction * f)
    extra = np.floor(width / d_sub) - np.floor(width / d_film)
    assert abs(width / extra / predicted - 1) < 2 * f  # order-f terms

arm_direction = np.cross(AXES @ np.ones(3), [1, 0, 0])
arm_direction = arm_direction / np.linalg.norm(arm_direction)
arm_length = h / abs(arm_direction[2])
arm_offset = arm_length * abs(arm_direction[1])
assert abs(arm_length - h * np.sqrt(1.5)) < 1e-9
assert abs(arm_offset - h / np.sqrt(2)) < 1e-9

# --- Threading density from a count of ends and line crossings ---
side, number = 400.0, 40000             # um, segments in each array
glide = rng.exponential(length_um / 2, (2, number))
lengths = glide.sum(axis=0)
starts = rng.uniform(0, side, number)
crossings = [np.sum((x - starts) % side < lengths)
             for x in np.linspace(0, side, 200, endpoint=False)]
p_sample = side / np.mean(crossings)
rho_count = 2 * 2 * number / side**2    # two arrays, two ends each
rho_formula = 4 / (p_sample * lengths.mean())
assert abs(rho_formula / rho_count - 1) < 0.03  # sampling error

p_cm, length_cm = p * 1e-7, length_um * 1e-4
rho = 4 / (p_cm * length_cm)
rho_target = 1e5
length_target = 4 / (p_cm * rho_target)

# --- Arms that leave through a mesa edge ---
mesa, mean_glide = 100.0, length_um / 2
origin = rng.uniform(0, mesa, 400000)
travel = rng.uniform(0, 2 * mean_glide, 400000)
edge_count = np.mean(origin + travel > mesa)
edge_formula = mean_glide / mesa
assert abs(edge_count - edge_formula) < 0.003   # sampling error

# --- Size of neglected effects, from rough typical values ---
bowing = 0.0027 * x_ge * (1 - x_ge)     # nm below the linear value
f_bowed = (a_film - bowing) / a_si - 1
p_bowed = b_eff / (relaxed * f_bowed)
thermal = x_ge * 3.3e-6 * 550           # expansion difference times K
wafer_um, substrate_threads = 2e5, 1e2  # um, cm^-2
segments = rho / 2

print("ATOMIC TEST (lengths in units of a)")
print("Atoms in block:", len(sites))
print("Misfit segment, b:", label(misfit_values[1]))
print("Right arm, viewed upward, b:", label(right_up))
print("Left arm, viewed upward, b:", label(left_up))
print("Left arm, along directed line, b:", label(left_down))
print("Circuit around both arms:", label(both_arms))
print("Circuit beyond the misfit end:", label(beyond_end))
print("Node, first misfit line:", label(line_one))
print("Node, second misfit line:", label(line_two))
print("Node, joined misfit line:", label(joined))
print("Node, arm leaving upward:", label(node_arm))
print(f"Largest closure deviation from lattice vector: "
      f"{max(closure_errors):.3f} a")
print(f"Closest distance, no slip: {gap[0.0]:.4f} a")
print(f"Closest distance, half slip: {gap[0.5]:.4f} a")
print(f"Half-slip distance ratio: {gap[0.5] / gap[0.0]:.3f}")
print("EXAMPLE: Si0.8Ge0.2 on Si(001)")
print(f"Lattice parameters Si, Ge (rough): {a_si:.3f}, {a_ge:.3f} nm")
print(f"Ge fraction: {x_ge:.2f}; film parameter: {a_film:.4f} nm")
print(f"Misfit f: {100 * f:.3f} %")
print(f"Film thickness: {h:.0f} nm; relaxed fraction: {relaxed:.2f}")
print(f"Burgers vector length: {b_size:.4f} nm; angle: {angle:.1f} deg")
print(f"Size of in-plane edge part b_eff: {b_eff:.4f} nm")
print(f"Spacing at full relaxation: {p_full:.1f} nm")
print(f"Spacing at chosen relaxation: {p:.1f} nm")
print(f"Arm length: {arm_length:.0f} nm; offset: {arm_offset:.0f} nm")
print(f"Mean misfit segment length: {length_um:.0f} um")
print(f"Misfit segments per area: {segments:.2e} cm^-2")
print(f"Threading density: {rho:.2e} cm^-2")
print(f"Target threading density: {rho_target:.0e} cm^-2")
print(f"Mean length needed for target: {length_target:.1f} cm")
print(f"Random test, density formula/count: "
      f"{rho_formula / rho_count:.3f}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"Misfit lowered by alloy bowing: {100 * (1 - f_bowed / f):.1f} %")
print(f"Spacing with bowing: {p_bowed:.1f} nm")
print(f"Thermal strain over 550 K: {100 * thermal:.3f} %")
print(f"Thermal strain / misfit: {100 * thermal / f:.1f} %")
print(f"Arm offset / segment length: "
      f"{100 * arm_offset / (1000 * length_um):.2f} %")
print(f"Wafer width: {wafer_um / 1e4:.0f} cm; arms lost at edge: "
      f"{100 * mean_glide / wafer_um:.3f} %")
print(f"Mesa width: {mesa:.0f} um; mean arm glide: {mean_glide:.0f} um")
print(f"Arms lost at mesa edge, formula: {100 * edge_formula:.1f} %")
print(f"Arms lost at mesa edge, count: {100 * edge_count:.1f} %")
print(f"Substrate threads (rough): {substrate_threads:.0f} cm^-2")
print(f"Substrate threads / misfit segments: "
      f"{substrate_threads / segments:.1e}")
print(f"Crossings per misfit segment: {1000 * length_um / p:.0f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
ATOMIC TEST (lengths in units of a)
Atoms in block: 122811
Misfit segment, b: a/2[1 0 -1]
Right arm, viewed upward, b: a/2[1 0 -1]
Left arm, viewed upward, b: a/2[-1 0 1]
Left arm, along directed line, b: a/2[1 0 -1]
Circuit around both arms: a/2[0 0 0]
Circuit beyond the misfit end: a/2[0 0 0]
Node, first misfit line: a/2[1 0 -1]
Node, second misfit line: a/2[0 1 1]
Node, joined misfit line: a/2[1 1 0]
Node, arm leaving upward: a/2[1 0 -1]
Largest closure deviation from lattice vector: 0.093 a
Closest distance, no slip: 0.7071 a
Closest distance, half slip: 0.6124 a
Half-slip distance ratio: 0.866
EXAMPLE: Si0.8Ge0.2 on Si(001)
Lattice parameters Si, Ge (rough): 0.543, 0.566 nm
Ge fraction: 0.20; film parameter: 0.5476 nm
Misfit f: 0.847 %
Film thickness: 200 nm; relaxed fraction: 0.50
Burgers vector length: 0.3840 nm; angle: 60.0 deg
Size of in-plane edge part b_eff: 0.1920 nm
Spacing at full relaxation: 22.7 nm
Spacing at chosen relaxation: 45.3 nm
Arm length: 245 nm; offset: 141 nm
Mean misfit segment length: 20 um
Misfit segments per area: 2.21e+08 cm^-2
Threading density: 4.41e+08 cm^-2
Target threading density: 1e+05 cm^-2
Mean length needed for target: 8.8 cm
Random test, density formula/count: 1.000
NEGLECTED EFFECTS (rough inputs)
Misfit lowered by alloy bowing: 9.4 %
Spacing with bowing: 50.0 nm
Thermal strain over 550 K: 0.036 %
Thermal strain / misfit: 4.3 %
Arm offset / segment length: 0.71 %
Wafer width: 20 cm; arms lost at edge: 0.005 %
Mesa width: 100 um; mean arm glide: 10 um
Arms lost at mesa edge, formula: 10.0 %
Arms lost at mesa edge, count: 10.0 %
Substrate threads (rough): 100 cm^-2
Substrate threads / misfit segments: 4.5e-07
Crossings per misfit segment: 441
ALL CHECKS PASSED
```
